# Static screening wavevector of a two-dimensional carrier gas

Put a charged impurity in the plane of a quantum well and use its bare Coulomb potential to find how often it scatters electrons. In the plane that potential has Fourier components proportional to $1/q$. An electron of wavevector $k$ deflected elastically by an angle $\theta$ changes its wavevector by $q=2k\sin(\theta/2)$, so the golden-rule rate contains $\int d\theta/q^2$. Near $\theta=0$ this is $\int d\theta/(k\theta)^2$, which diverges. (It is the total rate that diverges; the momentum-relaxation rate, weighted by $1-\cos\theta$, stays finite.) The other carriers cure this by screening, and the cure needs one number, the wavevector $q_s$ below which screening is strong. An optical amplifier runs over a range of carrier densities, so it matters whether $q_s$ moves with density.

## The simplest case: one cold subband

Carriers of charge $+e$ or $-e$, effective mass $m$ and degeneracy $g$ (spin times valley) lie in the sheet $z=0$. The surrounding medium has uniform static permittivity $\epsilon=\epsilon_0\epsilon_r$, and a uniform background neutralizes the mean charge. $U$ is the potential energy of one carrier, and energies are measured from the subband bottom. The perturbation is static and weak, and carriers respond to the total electrostatic potential (the Hartree approximation).

**Field of a sheet.** Let extra carriers have sheet density $N_qe^{iqx}$ with $q>0$. Poisson's equation, multiplied by the carrier charge, gives for $U(z)e^{iqx}$

$$U''-q^2U=-\frac{e^2N_q}{\epsilon}\,\delta(z).$$

Away from the sheet the solution that decays on both sides is $U=Ae^{-q|z|}$. Integrating across $z=0$, the slope jumps by $-2qA=-e^2N_q/\epsilon$, so

$$U(0)=\frac{e^2N_q}{2\epsilon q}.$$

The field reaches a distance $1/q$ out of the plane. In a bulk charge wave there is no $z$ dependence, and the same equation gives $1/q^2$ instead.

**Response.** In equilibrium the electrochemical potential is uniform. Where a slowly varying $U_{tot}$ raises the subband, the local filling drops by the same energy:

$$\delta n=-\frac{\partial n}{\partial\mu}\,U_{tot}.$$

This density produces $U_{ind}=e^2\delta n/(2\epsilon q)=-(q_s/q)U_{tot}$, where

$$q_s=\frac{e^2}{2\epsilon}\frac{\partial n}{\partial\mu}.$$

Since $U_{tot}=U_{ext}+U_{ind}$, moving the induced part to the left gives

$$U_{tot}=\frac{U_{ext}}{1+q_s/q}.$$

A bare interaction $e^2/(2\epsilon q)$ becomes $e^2/[2\epsilon(q+q_s)]$. It stays finite at $q=0$, and the divergence is gone.

**Counting states.** At $T=0$ the carriers fill a disc of radius $k_F$. Each spin or valley has $1/(2\pi)^2$ states per unit area of $k$ space and of sample, so $n=g\pi k_F^2/(4\pi^2)=gk_F^2/(4\pi)$. With $k_F^2=2mE_F/\hbar^2$,

$$n=D_0E_F,\qquad D_0=\frac{gm}{2\pi\hbar^2}.$$

Hence $\partial n/\partial\mu=D_0$, and

$$q_s=\frac{e^2}{2\epsilon}\,\frac{gm}{2\pi\hbar^2}=\frac{g}{a^*},\qquad a^*=\frac{4\pi\epsilon\hbar^2}{me^2}.$$

The density has dropped out. In $d$ dimensions $n\propto k_F^d\propto E_F^{d/2}$, so $\partial n/\partial\mu\propto E_F^{d/2-1}\propto n^{1-2/d}$. The exponent vanishes at $d=2$: added carriers raise the Fermi level, but they find the same number of states per unit energy there.

**Numbers.** Take an InGaAs-type well with $m=0.045$ free-electron masses, $\epsilon_r=13$ and $g=2$. Then $a^*=15.29$ nm and

$$q_s=\frac{2}{15.29\ \text{nm}}=0.131\ \text{nm}^{-1}=1.31\times10^6\ \text{cm}^{-1},$$

a screening length $1/q_s$ of 7.6 nm. Summing Fermi occupations over $k$ at 4 K and differentiating numerically gives $0.1308\ \text{nm}^{-1}$ at each of the densities $0.5$, $1$, $2$ and $4\times10^{12}\ \text{cm}^{-2}$.

## Generalizing to finite temperature

With a constant density of states,

$$n=D_0\int_0^\infty\frac{dE}{e^{(E-\mu)/kT}+1}=D_0kT\ln\left(1+e^{\mu/kT}\right),$$

because $-kT\ln(1+e^{(\mu-E)/kT})$ is an antiderivative of the Fermi function and vanishes at the upper limit. Differentiating,

$$\frac{\partial n}{\partial\mu}=D_0\frac{e^{\mu/kT}}{1+e^{\mu/kT}}.$$

This is $D_0$ times the occupation of the subband bottom. To eliminate $\mu$, set $X=1+e^{\mu/kT}=e^{n/(D_0kT)}$. The fraction is $(X-1)/X=1-1/X$, so

$$q_s=\frac{g}{a^*}\left[1-e^{-n/(D_0kT)}\right].$$

**Cold limit.** At fixed $n>0$ the exponential vanishes as $T\to0$ and $q_s\to g/a^*$.

**Dilute limit.** At fixed $T$ and $n\to0$, the bracket tends to $n/(D_0kT)$, and $q_s\to e^2n/(2\epsilon kT)$. This is Debye screening: proportional to density and free of the mass. The two limits do not commute, so density independence requires $n\gg D_0kT$, not merely a low temperature.

For the electrons $D_0=1.88\times10^{13}\ \text{cm}^{-2}\text{eV}^{-1}$, and at 300 K $kT=25.85$ meV. At $n=2\times10^{12}\ \text{cm}^{-2}$ the exponent is $n/(D_0kT)=4.12$, and $q_s$ is 98.4 % of its cold limit. To reach 99 % the exponent must be $\ln100$, which needs $n=2.24\times10^{12}\ \text{cm}^{-2}$. At $5\times10^{11}\ \text{cm}^{-2}$ the value has fallen to $0.084\ \text{nm}^{-1}$.

The screening law can be checked at a finite wavevector. Poisson's equation solved on a grid, with a responding sheet at 300 K, $2\times10^{12}\ \text{cm}^{-2}$ and $q=0.05\ \text{nm}^{-1}$, reduces the potential by a factor 3.574. The formula gives $1+0.1287/0.05=3.574$.

## How long must the wavelength be?

The local argument assumed a slow potential. Perturbation theory shows how slow. For $U_qe^{iqx}$ plus its complex conjugate, a plane wave $\mathbf k$ acquires the amplitude $U_q/(E_k-E_{k+q})$ of the wave $\mathbf k+\mathbf q$ and $U_q^*/(E_k-E_{k-q})$ of $\mathbf k-\mathbf q$. Both contribute to the $e^{iqx}$ part of the density:

$$\delta n_q=U_q\,g\int\frac{d^2k}{(2\pi)^2}f_k\left[\frac1{E_k-E_{k+q}}+\frac1{E_k-E_{k-q}}\right].$$

Replacing $\mathbf k$ by $-\mathbf k$ in the second term makes it equal to the first. With $E_{k+q}-E_k=\hbar^2(q^2+2kq\cos\theta)/2m$, the response $\chi=-\delta n_q/U_q$ at $T=0$ is

$$\chi=\frac{gm}{\pi^2\hbar^2}\int_0^{k_F}k\,dk\;I(k),\qquad I=P\!\int_{-\pi}^{\pi}\frac{d\theta}{q^2+2kq\cos\theta}.$$

The principal value $P$ is legitimate because the same integral can be written with $(f_k-f_{k+q})/(E_{k+q}-E_k)$, which has no net singularity where the energies cross at a smooth $f$. A narrow symmetric strip around the crossing may therefore be left out before the two terms are separated; $T=0$ is the limit of smooth $f$.

Substitute $t=\tan(\theta/2)$, so that $d\theta=2dt/(1+t^2)$ and $\cos\theta=(1-t^2)/(1+t^2)$:

$$I=P\!\int_{-\infty}^{\infty}\frac{2\,dt}{(q^2+2kq)+(q^2-2kq)t^2}.$$

If $2k<q$, both coefficients are positive and $I=2\pi/(q\sqrt{q^2-4k^2})$. If $2k>q$, the integrand is proportional to $1/(c^2-t^2)$ with $c^2=(2k+q)/(2k-q)$. Its antiderivative $\ln|(c+t)/(c-t)|/(2c)$ vanishes at both infinities, and its values on the two sides of each pole cancel in the symmetric limit. Thus $I=0$.

Only $k<q/2$ contributes. Let $k_m$ be the smaller of $k_F$ and $q/2$. Then

$$\chi=\frac{2gm}{\pi\hbar^2q}\int_0^{k_m}\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{2gm}{\pi\hbar^2q}\,\frac{q-\sqrt{q^2-4k_m^2}}4
=D_0\left[1-\sqrt{1-\frac{4k_m^2}{q^2}}\right].$$

For $q\le2k_F$ the root is zero and $\chi=D_0$. At $T=0$ the long-wavelength response thus holds up to $2k_F$. In the example $2k_F=0.709\ \text{nm}^{-1}$, well above $q_s$.

Diagonalizing a gas in a cosine potential of amplitude $0.004\mu$, at $kT=0.04\mu$, gives $\chi/D_0=1.000$ at $q=0.5k_F$. At $q=3k_F$ it gives 0.2550, against 0.2546 from the zero-temperature formula.

## Adding holes

A pumped amplifier well holds electrons and holes, each with its own quasi-Fermi level, taken here as uniform. A potential that raises the electron energy by $U$ lowers the hole energy by $U$. Hence $\delta n=-(\partial n/\partial\mu_e)U$ and $\delta p=+(\partial p/\partial\mu_h)U$. The induced electron energy is proportional to $\delta n-\delta p$, so both terms oppose $U$ and the screening wavevectors add: $q_s=q_e+q_h$.

With an in-plane hole mass of 0.10, the cold one-subband limit is $0.291\ \text{nm}^{-1}$. At 300 K and $2\times10^{12}\ \text{cm}^{-2}$ of each species,

$$q_s=0.1287+0.2451=0.374\ \text{nm}^{-1},$$

or a length of 2.7 nm. In a well several nanometres thick this length only expresses the small-$q$ limit; at $q\approx q_s$ the thickness correction below is large. The heavier holes screen more, but they are less degenerate: $n/(D_0kT)=1.85$, and $q_h$ has reached 84 % of its limit. Doubling the density in this one-subband model raises $q_e$ by under 2 % and $q_h$ by 16 %. Within this parabolic model the remaining density dependence sits mainly in the holes.

There is also a bound for any fixed spectrum of independent carriers. If $n=\int D(E)f\,dE$, then

$$\frac{\partial n}{\partial\mu}=\int D(E)\frac{f(1-f)}{kT}\,dE\le\frac n{kT}.$$

Each species therefore has at most the Debye value, here $0.538\ \text{nm}^{-1}$.

## Where density comes back

**Nonparabolicity.** Let $E(1+\alpha E)=\hbar^2k^2/2m$, where $m$ is the in-plane mass at the subband bottom. The disc count gives $n=D_0(E_F+\alpha E_F^2)$ at $T=0$, so $\partial n/\partial\mu=D_0(1+2\alpha E_F)$. Since $(1+2\alpha E_F)^2=1+4\alpha(E_F+\alpha E_F^2)$,

$$\frac{\partial n}{\partial\mu}=D_0\sqrt{1+4\alpha n/D_0}.$$

As a rough two-band estimate, take $\alpha$ to be the inverse of the gap between the lowest electron and hole subbands. For a gap of 0.80 eV, the photon energy at 1.55 µm, this is $\alpha=1.25\ \text{eV}^{-1}$. With $n/D_0=0.1064$ eV the factor is $\sqrt{1.532}=1.24$. At 300 K it is 1.23.

**Exchange.** For $g=2$ and a thin, unpolarized gas at $T=0$, first-order exchange lowers the energy of a carrier at the Fermi circle by the interaction $e^2/(2\epsilon p)$ summed over occupied states of its own spin, at wavevector distance $p$. In polar coordinates centred on that Fermi point, $p$ runs from 0 to $2k_F\cos\theta$:

$$\mu_x=-\frac{e^2}{2\epsilon}\int_{-\pi/2}^{\pi/2}\frac{2k_F\cos\theta}{4\pi^2}\,d\theta=-\frac{e^2k_F}{2\pi^2\epsilon}.$$

From $k_F^2=2\pi n$, $dk_F/dn=\pi/k_F$, so $d\mu_x/dn=-e^2/(2\pi\epsilon k_F)$. The kinetic part is $1/D_0=\pi\hbar^2/m=e^2a^*/(4\epsilon)$. Adding them,

$$\frac{d\mu}{dn}=\frac1{D_0}\left[1-\frac2{\pi k_Fa^*}\right],$$

and the $q_s$ that screens the electrostatic potential is multiplied by the inverse of the bracket $b$. A carrier also feels the local exchange shift; its potential energy is $U_{ext}/(b+q_s/q)$ with the original $q_s$, so its $q\to0$ limit is unchanged. Here $k_Fa^*=0.3545\times15.29=5.42$, and the factor is 1.13. At $5\times10^{11}\ \text{cm}^{-2}$ it is 1.31. These are zero-thickness values. In the 7 nm well described below, the thickness weakens the interaction at $p\sim k_F$, and the two factors fall to about 1.05 and 1.16. Correlation is left out, and the formula cannot be trusted when the bracket becomes small. Exchange matters more at low density and nonparabolicity at high density. The two factors were found separately, and their joint effect was not computed.

**More subbands.** A potential uniform across the well does not mix orthogonal subbands, so their $\partial n/\partial\mu$ add. In a 7 nm well 0.30 eV deep the electron levels of a parabolic band are 185 meV apart (nonparabolicity narrows this by about 10 %; the numbers that follow are parabolic). At $T=0$ the second begins to fill at $D_0\times0.185\ \text{eV}=3.5\times10^{12}\ \text{cm}^{-2}$, where $q_s$ steps up; the one-subband values at $4\times10^{12}\ \text{cm}^{-2}$ are thus beyond this well's range. At 300 K and $2\times10^{12}\ \text{cm}^{-2}$ the second level adds 4 % to $q_e$. Holes with growth-direction mass 0.37 in a 0.15 eV well have their first two levels only 39 meV apart. Including all three bound levels raises $q_h$ by 38 %, to $0.339\ \text{nm}^{-1}$, still below the Debye bound.

**Thickness.** For a subband profile $|\psi(z)|^2$, averaging the sheet field over source and receiver replaces $q_s/q$ by $q_sF(q)/q$, with

$$F(q)=\iint|\psi(z)|^2|\psi(z')|^2e^{-q|z-z'|}\,dz\,dz'.$$

As $q\to0$, $F\to1$ and $q_s$ is untouched. At $q=0.131\ \text{nm}^{-1}$, however, $F=0.75$, so the dielectric function is 1.75 instead of 2.

## Beside a real amplifier

The masses, well depths, gap and density are rough typical values for a 1.55 µm quantum-well amplifier. For its electrons at $2\times10^{12}\ \text{cm}^{-2}$, room temperature costs under 2 % of the cold limit in the parabolic one-subband model. The parabolic band is the weaker assumption, moving $q_e$ by about 23 %. For holes at the same density and 300 K, including the upper subbands raises $q_h$ by 38 %. Light holes and valence-band mixing are not included, so the hole value is a low estimate. Mixing makes the holes much heavier away from the zone centre: a four-band Luttinger model of this well with InGaAs parameters gives $q_h$ near $0.5\ \text{nm}^{-1}$, close to the Debye bound and nearly proportional to density. The permittivity is also uncertain: lowering $\epsilon_r$ by 1 raises $q_s$ by 8 %. Because the field reaches $1/q$ out of the well, the uniform-medium result applies when $1/q$ is short compared with the distance to layers of very different permittivity, such as oxide. For the same reason neighbouring wells screen too when $1/q$ exceeds their spacing: for electron sheets 15 nm apart, two neighbours raise the dielectric function from 3.57 to about 4.0 at $q=0.05\ \text{nm}^{-1}$, but only by about 1 % at $q=0.13\ \text{nm}^{-1}$. A constant $q_s$ is therefore a first estimate, good only to some tens of percent, for degenerate electrons in one subband, but not for the whole electron-hole plasma at room temperature. The numerical output gives the values at all four densities.

## Numbers as computed

```
Inputs: eps_r 13.0, m_e 0.045, m_h in plane 0.10 m0
Hole growth mass 0.37 m0, well width 7.0 nm
Well depths: electron 0.30 eV, hole 0.15 eV
Gap 0.80 eV, nonparabolicity 1.25 1/eV
Example density 2.00e+12 cm^-2, temperature 300 K
kT at 300 K: 25.85 meV
Electron D0: 1.880e+13 cm^-2/eV
Hole D0: 4.177e+13 cm^-2/eV
Effective Bohr radius: electron 15.29, hole 6.88 nm
T=0 electron q_s: 0.1308 1/nm = 1.308e+06 1/cm
T=0 electron screening length 1/q_s: 7.64 nm
T=0 hole q_s: 0.2907 1/nm
T=0 electron Fermi energy: 106.4 meV
k_F 0.3545 1/nm, 2k_F 0.7090 1/nm
Counted q_s (1/nm): n(cm^-2), e 4K, e 300K, h 4K, h 300K
  5.0e+11  0.1308  0.0841  0.2907  0.1077
  1.0e+12  0.1308  0.1141  0.2907  0.1756
  2.0e+12  0.1308  0.1287  0.2907  0.2451
  4.0e+12  0.1308  0.1308  0.2907  0.2836
n/(D0 kT) at 300 K: electron 4.116, hole 1.852
q_s over T=0 limit at 300 K: electron 0.9837, hole 0.8431
Density for 99% of electron limit at 300 K: 2.238e+12 cm^-2
Electron+hole q_s at 300 K: 0.3738 1/nm, length 2.68 nm
Debye upper bound per species at 300 K: 0.5384 1/nm
Dielectric function at q=0.05 1/nm, electrons, 300 K: 3.5738
Response/D0 by diagonalization, q=0.5 k_F, cold: 1.0000
Response/D0, q=3 k_F, cold: 0.2550; T=0 formula 0.2546
Response/D0, q=0.2 k_F, kT=mu: 0.7297; q->0 formula 0.7311
Electron levels (meV): 75.5, 260.5
Heavy-hole levels (meV): 13.5, 52.8, 112.7
All bound subbands, 300 K: electron q_s 0.1342 1/nm, ratio to one subband 1.0429
All bound subbands, 300 K: hole q_s 0.3389 1/nm, ratio to one subband 1.3825
Occupation at electron barrier edge, 300 K: 0.0097
T=0 factors on electron q_s: n(cm^-2), nonparabolic, exchange
  5.0e+11  1.0644  1.3071
  1.0e+12  1.1252  1.1992
  2.0e+12  1.2377  1.1331
  4.0e+12  1.4366  1.0906
Nonparabolic factor at example density, 300 K: 1.2252
Thickness form factor at q = T=0 electron q_s: 0.7514
Factor on q_s if eps_r is lower by 1: 1.0833
```
